**Merging SA and SB steps into DB steps on Si(001)**

The program tests that merging an SB step with the SA step below it saves $\Delta=\lambda_{SA}+\lambda_{SB}-\lambda_{DB}=0.11$ eV per surface lattice constant $a$ of step length, where $\lambda$ is a step formation energy. It builds the diamond lattice, reads off the dimer directions, and asserts the resulting step types. It then enumerates the 16 staircases of SA, SB and DB steps that descend eight layers from a B terrace, and asserts that each merger lowers the energy by $\Delta$. The surface response to a tangential traction is solved symbolically, and the closed form of the elastic gain $W$ is compared with a numerical sum over harmonics. The free-step wandering formula is compared with the largest eigenvalue of a matrix for a wide strip. For a 4° miscut at 800 K, the output shows a saving of about 0.06 eV per $a$ after both corrections for a line force $F=1$ N/m, and about 0.03 eV for $F=2$ N/m. The elastic constants and $F$ are rough inputs, and the two corrections are estimated separately.

## Numerical check

```python
# Result under test: merging an SB step with the SA step below it into one DB
# step on Si(001) saves  lambda_SA + lambda_SB - lambda_DB = 0.11 eV per a.
# a: surface lattice constant; S/D: step one/two layers high;
# A/B: upper-terrace dimer bonds perpendicular/parallel to the step edge.
# Also sized: elastic relaxation of single steps (line forces +F, -F) and
# thermal wandering (kinks in units of 2a), both left out of the 0.11 eV.
import itertools
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import brentq

step_energy = {"SA": 0.01, "SB": 0.15, "DB": 0.05}   # eV per a, given data
saving = step_energy["SA"] + step_energy["SB"] - step_energy["DB"]
assert abs(saving - 0.11) < 1e-12

# ---- Diamond lattice in units of a0/4: layers, dimer directions, period ----
atoms = [p for p in itertools.product(range(-6, 7), repeat=3)
         if (all(c % 2 == 0 for c in p) and sum(p) % 4 == 0)
         or (all(c % 2 == 1 for c in p) and sum(p) % 4 == 3)]
atom_set = set(atoms)
bond_vectors = list(itertools.product((-1, 1), repeat=3))


def dimer_direction(layer):
    """In-plane direction joining the two upward bonds of a layer's atoms."""
    found = set()
    for p in atoms:
        if p[2] != layer or max(abs(p[0]), abs(p[1])) > 4:
            continue
        up = [b for b in bond_vectors if b[2] == 1
              and tuple(np.add(p, b)) in atom_set]
        assert len(up) == 2
        d = np.subtract(up[0], up[1])[:2] // 2
        found.add(tuple(int(c) for c in d * np.sign(d[0])))
    assert len(found) == 1
    return found.pop()


def step_type(upper_layer, drop, edge):
    parallel = np.dot(dimer_direction(upper_layer), edge) != 0
    return ("S" if drop == 1 else "D") + ("B" if parallel else "A")


edge = dimer_direction(4)                 # the top terrace is of type B
normal = (edge[1], -edge[0])
assert step_type(4, 1, edge) == "SB" and step_type(3, 1, edge) == "SA"
assert step_type(4, 2, edge) == "DB" and step_type(3, 2, edge) == "DA"
# A kink in an SB step is a piece of SA step, and the reverse.
assert step_type(4, 1, normal) == "SA" and step_type(3, 1, normal) == "SB"

a0 = const.physical_constants["lattice parameter of silicon"][0] * 1e9  # nm
top = [p for p in atoms if p[2] == 0]
period = min(np.hypot(p[0], p[1]) for p in top if p[:2] != (0, 0))
a = period * a0 / 4
h = a0 / 4
assert abs(a - a0 / np.sqrt(2)) < 1e-12

# ---- Enumerate all staircases of SA, SB, DB steps going down 8 layers ----
n_layers = 8


def staircases(layer, bottom):
    if layer == bottom:
        yield []
        return
    for drop in (1, 2):
        if layer - drop >= bottom:
            kind = step_type(layer, drop, edge)
            if kind in step_energy:
                for rest in staircases(layer - drop, bottom):
                    yield [kind] + rest


all_stairs = list(staircases(4, 4 - n_layers))
totals = [sum(step_energy[s] for s in stairs) for stairs in all_stairs]
all_single = max(totals)
for stairs, total in zip(all_stairs, totals):
    assert abs(total - (all_single - stairs.count("DB") * saving)) < 1e-12
assert set(all_stairs[int(np.argmin(totals))]) == {"DB"}

# ---- Worked example: miscut wafer ----
miscut_deg, temperature = 4.0, 800.0
spacing = h / np.tan(np.radians(miscut_deg))          # nm, single steps
saving_nm = saving / a                                # eV/nm
saving_area = saving_nm / (2 * spacing)               # eV/nm^2
explicit_area = (all_single - min(totals)) / a / (n_layers * spacing)
assert abs(saving_area - explicit_area) < 1e-12
to_mJ_m2 = const.e * 1e18 * 1e3

# ---- Elastic response of a half-space to tangential traction tau*cos(qx) ----
x, z = sp.symbols("x z", real=True)
q, mu_s, nu_s, tau = sp.symbols("q mu nu tau", positive=True)
A, B, C, D = sp.symbols("A B C D")
ux = (A + B * z) * sp.exp(-q * z) * sp.cos(q * x)
uz = (C + D * z) * sp.exp(-q * z) * sp.sin(q * x)
div = sp.diff(ux, x) + sp.diff(uz, z)
equations = []
for u, var, wave in ((ux, x, sp.cos(q * x)), (uz, z, sp.sin(q * x))):
    balance = (sp.diff(div, var) / (1 - 2 * nu_s)
               + sp.diff(u, x, 2) + sp.diff(u, z, 2))
    reduced = sp.simplify(sp.expand(balance / (sp.exp(-q * z) * wave)))
    equations += [reduced.subs(z, 0), sp.diff(reduced, z)]
shear = mu_s * (sp.diff(ux, z) + sp.diff(uz, x))
equations.append(sp.simplify(shear.subs(z, 0) / sp.cos(q * x)) + tau)
pressure = (1 - nu_s) * sp.diff(uz, z) + nu_s * sp.diff(ux, x)
equations.append(sp.simplify(pressure.subs(z, 0) / sp.sin(q * x)))
equations = [e for e in equations if e != 0]
solution = sp.solve(equations, [A, B, C, D], dict=True)[0]
assert sp.simplify(solution[A] - tau * (1 - nu_s) / (mu_s * q)) == 0

# ---- Elastic gain of a single-step pair, eV per a ----
shear_modulus, poisson = 65e9, 0.25                   # Pa, rough typical


def elastic_scale(force):
    """kappa*F^2 in eV per a; force in N/m."""
    return ((1 - poisson) / (np.pi * shear_modulus) * force**2
            / const.e * a * 1e-9)


def elastic_gain(force, distance):
    return elastic_scale(force) / np.tan(np.pi * a / (2 * distance)) ** 0 \
        * np.log(1 / np.tan(np.pi * a / (2 * distance)))


odd = np.arange(1, 400001, 2)
wave_numbers = odd * np.pi / (spacing * 1e-9)
compliance = (1 - poisson) / (shear_modulus * wave_numbers)
displacement = np.sum(2 / (spacing * 1e-9) * compliance
                      * np.cos(wave_numbers * a * 1e-9))   # m for F = 1 N/m
gain_from_sum = displacement / const.e * a * 1e-9
assert abs(gain_from_sum / elastic_gain(1.0, spacing) - 1) < 1e-4

# ---- Thermal wandering, eV per a ----
k_ev = const.k / const.e


def free_gain(kink_energy, temp):
    kt = k_ev * temp
    return -0.5 * kt * np.log(np.tanh(kink_energy / (2 * kt)))


def confined_gain(kink_energy, temp, n_positions):
    i = np.arange(n_positions)
    kt = k_ev * temp
    matrix = np.exp(-kink_energy * np.abs(i[:, None] - i) / kt)
    return 0.5 * kt * np.log(np.linalg.eigvalsh(matrix)[-1])


kink = {"SB": 2 * step_energy["SA"], "SA": 2 * step_energy["SB"]}
for kind in kink:     # wide strip: remaining wall effect falls as 1/width^2
    wide = confined_gain(kink[kind], temperature, 800)
    assert abs(wide - free_gain(kink[kind], temperature)) < 2e-5
positions = int(2 * spacing / (2 * a))
free = {s: free_gain(kink[s], temperature) for s in kink}
confined = {s: confined_gain(kink[s], temperature, positions) for s in kink}
assert all(confined[s] < free[s] for s in kink)
t_cancel = brentq(lambda t: saving - sum(free_gain(kink[s], t) for s in kink),
                  300, 3000)

# ---- Output ----
for name, value in step_energy.items():
    print(f"Step energy {name}: {value:.2f} eV per a")
print(f"Separate SA + SB: {step_energy['SA'] + step_energy['SB']:.2f} eV per a")
print(f"Saving on merging into DB: {saving:.2f} eV per a")
print(f"Largest rounding error of saving: {3 * 0.005:.3f} eV per a")
print(f"Silicon cubic lattice constant a0: {a0:.4f} nm")
print(f"Surface lattice constant a: {a:.4f} nm")
print(f"Single-layer height h: {h:.4f} nm")
print(f"Staircases enumerated ({n_layers} layers): {len(all_stairs)}")
print(f"Their lowest and highest energy: {min(totals):.2f}, "
      f"{max(totals):.2f} eV per a")
print(f"Saving per length: {saving_nm:.3f} eV/nm")
print(f"Saving for a 100 nm long pair: {100 * saving_nm:.1f} eV")
print(f"Miscut: {miscut_deg:.1f} deg; temperature: {temperature:.0f} K")
print(f"Thermal energy kT: {k_ev * temperature:.4f} eV")
print(f"Single-step spacing l: {spacing:.3f} nm")
print(f"DB step spacing 2l: {2 * spacing:.3f} nm")
print(f"Saving per projected area: {saving_area:.4f} eV/nm^2 "
      f"= {saving_area * to_mJ_m2:.1f} mJ/m^2")
print(f"Shear modulus: {shear_modulus / 1e9:.0f} GPa; "
      f"Poisson ratio: {poisson:.2f}")
print(f"Kink energy per 2a unit, SB step: {kink['SB']:.2f} eV")
print(f"Kink energy per 2a unit, SA step: {kink['SA']:.2f} eV")
print(f"Positions between neighbouring steps: {positions}")
for s in ("SB", "SA"):
    print(f"Wandering gain {s}, free: {free[s]:.4f} eV per a")
    print(f"Wandering gain {s}, confined: {confined[s]:.4f} eV per a")
after_free = saving - sum(free.values())
after_confined = saving - sum(confined.values())
print(f"Saving less free wandering: {after_free:.4f} eV per a")
print(f"Saving less confined wandering: {after_confined:.4f} eV per a")
print(f"Free wandering alone cancels saving at: {t_cancel:.0f} K")
for force in (1.0, 2.0):
    scale = elastic_scale(force)
    gain = elastic_gain(force, spacing)
    l_cancel = np.pi * a / (2 * np.arctan(np.exp(-saving / scale)))
    assert abs(elastic_gain(force, l_cancel) - saving) < 1e-9
    angle = np.degrees(np.arctan(h / l_cancel))
    print(f"F = {force:.0f} N/m: kappa F^2 = {scale:.4f} eV per a")
    print(f"  elastic gain W of single steps: {gain:.4f} eV per a")
    print(f"  saving less W: {saving - gain:.4f} eV per a")
    print(f"  less W and confined wandering: "
          f"{after_confined - gain:.4f} eV per a")
    print(f"  W alone cancels saving at l = {l_cancel:.2g} nm, "
          f"miscut {angle:.2g} deg")
print("ALL CHECKS PASSED")
```

Printed output:

```
Step energy SA: 0.01 eV per a
Step energy SB: 0.15 eV per a
Step energy DB: 0.05 eV per a
Separate SA + SB: 0.16 eV per a
Saving on merging into DB: 0.11 eV per a
Largest rounding error of saving: 0.015 eV per a
Silicon cubic lattice constant a0: 0.5431 nm
Surface lattice constant a: 0.3840 nm
Single-layer height h: 0.1358 nm
Staircases enumerated (8 layers): 16
Their lowest and highest energy: 0.20, 0.64 eV per a
Saving per length: 0.286 eV/nm
Saving for a 100 nm long pair: 28.6 eV
Miscut: 4.0 deg; temperature: 800 K
Thermal energy kT: 0.0689 eV
Single-step spacing l: 1.942 nm
DB step spacing 2l: 3.883 nm
Saving per projected area: 0.0738 eV/nm^2 = 11.8 mJ/m^2
Shear modulus: 65 GPa; Poisson ratio: 0.25
Kink energy per 2a unit, SB step: 0.02 eV
Kink energy per 2a unit, SA step: 0.30 eV
Positions between neighbouring steps: 5
Wandering gain SB, free: 0.0668 eV per a
Wandering gain SB, confined: 0.0417 eV per a
Wandering gain SA, free: 0.0009 eV per a
Wandering gain SA, confined: 0.0008 eV per a
Saving less free wandering: 0.0423 eV per a
Saving less confined wandering: 0.0676 eV per a
Free wandering alone cancels saving at: 1095 K
F = 1 N/m: kappa F^2 = 0.0088 eV per a
  elastic gain W of single steps: 0.0100 eV per a
  saving less W: 0.1000 eV per a
  less W and confined wandering: 0.0576 eV per a
  W alone cancels saving at l = 1.6e+05 nm, miscut 4.8e-05 deg
F = 2 N/m: kappa F^2 = 0.0352 eV per a
  elastic gain W of single steps: 0.0400 eV per a
  saving less W: 0.0700 eV per a
  less W and confined wandering: 0.0276 eV per a
  W alone cancels saving at l = 14 nm, miscut 0.57 deg
ALL CHECKS PASSED
```
